# A Uniform Field Does Not Gradually Spin-Polarize a Closed-Shell Molecule

Two electrons on two sites, with an on-site repulsion eight times the hopping, form a singlet ground state. In a uniform magnetic field at half the strength needed to make a triplet the ground state, the best single Slater determinant has spin polarization \(-\langle S_z\rangle=0.456\). The exact ground state has polarization zero. It is still zero at 99% of that field, and at 101% it is one. The smooth curve and the jump come from the same Hamiltonian, so one of them must be produced by the approximation.

## The counter-example: a stretched bond with two electrons

Let each site carry one orbital, as in a simple model of a stretched single bond. With hopping \(t>0\) and on-site repulsion \(U>0\),
\[
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow}+b\,S_z,\qquad b=g\mu_BB .
\]
Spin is measured in units of \(\hbar\), and \(g>0\). The sign is positive because the electron's moment is opposite to its spin, so the field lowers \(M=-1\). Only the spin effect of the field is kept in this model.

### Exact levels

Take first \(b=0\). In the triplet states hopping gives nothing: for parallel spins it is forbidden by the Pauli principle, and for \(M=0\) the two hopping contributions cancel. All three triplet energies are zero.

For the singlets define
\[
|C\rangle=\frac{c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}}{\sqrt2}|0\rangle,\qquad
|I\rangle=\frac{c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}}{\sqrt2}|0\rangle .
\]
Hopping turns each of the two terms of \(|C\rangle\) into both doubly occupied configurations. Reordering the operators in the second term gives a sign that cancels its minus sign, so the contributions add:
\[
-\frac{2t}{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}\right)|0\rangle=-2t\,|I\rangle .
\]
The singlet matrix is therefore
\[
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0 .
\]
The remaining singlet, the difference of the doubly occupied configurations, stays at \(U\). The lowest singlet energy is \(-J\), with
\[
J=\frac{\sqrt{U^2+16t^2}-U}{2},\qquad J^2+UJ=4t^2 .
\]
Now switch on \(b\). The singlet has \(S_z=0\) and stays at \(-J\), while the triplets move to \(bM\). The \(M=-1\) state reaches the singlet at \(b=J\), where the ground-state polarization jumps from 0 to 1. For \(t=1\) and \(U=8\), \(J=(\sqrt{80}-8)/2=0.4721\).

### The best determinant of a canted form

Let \(g\) and \(u\) be the even and odd combinations of the site orbitals. Occupy
\[
\phi_+=\cos\tfrac{\alpha}{2}\,g\!\uparrow+\sin\tfrac{\alpha}{2}\,u\!\downarrow,\qquad
\phi_-=\cos\tfrac{\beta}{2}\,g\!\downarrow+\sin\tfrac{\beta}{2}\,u\!\uparrow .
\]
An electron in \(g\) has hopping energy \(-t\), and in \(u\) it has \(+t\). The hopping energy of the determinant is thus \(-t(\cos\alpha+\cos\beta)\), and \(\langle S_z\rangle=(\cos\alpha-\cos\beta)/2\).

Each site holds one electron on average. Adding the contributions of the two orbitals gives the site spins
\[
s_z=\frac{\cos\alpha-\cos\beta}{4},\qquad s_x=\pm\frac{\sin\alpha+\sin\beta}{4},
\]
with opposite signs of \(s_x\) on the two sites. For a determinant with site density matrix \(\rho\),
\[
\langle n_\uparrow n_\downarrow\rangle=\rho_{\uparrow\uparrow}\rho_{\downarrow\downarrow}-|\rho_{\uparrow\downarrow}|^2=\tfrac14-|\mathbf s|^2 ,
\]
because \(\rho_{\uparrow\uparrow}+\rho_{\downarrow\downarrow}=1\), \(s_z=(\rho_{\uparrow\uparrow}-\rho_{\downarrow\downarrow})/2\) and \(s_x^2+s_y^2=|\rho_{\uparrow\downarrow}|^2\). Squaring the site spin gives \(|\mathbf s|^2=[1-\cos(\alpha+\beta)]/8\). The repulsion energy of both sites is then \(\tfrac U4[1+\cos(\alpha+\beta)]\).

With \(\theta=(\alpha+\beta)/2\) and \(\delta=(\alpha-\beta)/2\), the sum and difference formulas for cosines give
\[
E=-2t\cos\theta\cos\delta-b\sin\theta\sin\delta+\frac U2\cos^2\theta,\qquad
\langle S_z\rangle=-\sin\theta\sin\delta .
\]
For given \(\theta\), the first two terms are lowest when the vector \((\cos\delta,\sin\delta)\) is parallel to \((2t\cos\theta,b\sin\theta)\). Let \(R\) be the length of the latter and \(c=\cos^2\theta\). Then \(\sin\delta=b\sin\theta/R\), and
\[
E(c)=-R+\frac{Uc}{2},\qquad R=\sqrt{b^2+(4t^2-b^2)c}.
\]
For \(b<2t\), setting the derivative to zero gives
\[
-\frac{4t^2-b^2}{2R}+\frac U2=0\quad\Rightarrow\quad
R=\frac{4t^2-b^2}{U},\qquad c=\frac{R^2-b^2}{4t^2-b^2}.
\]
The second derivative, \((4t^2-b^2)^2/(4R^3)\), is positive, so this is a minimum. The polarization is
\[
-\langle S_z\rangle=\sin\theta\sin\delta=\frac{b(1-c)}{R}.
\]

The solution is allowed if \(0\le c\le1\). The lower limit means \(R\ge b\), or \(b^2+Ub\le4t^2\), which is \(b\le J\). The upper limit is guaranteed at every such field when \(U>2t\). At \(b=J\), \(c=0\) and \(R=b\), so the polarization reaches 1 at the field where the exact state jumps.

At half that field, \(b=0.2361\), and
\[
R=\frac{4-0.0557}{8}=0.4930,\quad
c=\frac{0.2431-0.0557}{3.9443}=0.0475,\quad
-\langle S_z\rangle=\frac{0.2361\times0.9525}{0.4930}=0.456 .
\]
The determinant energy is \(-0.4930+4(0.0475)=-0.303\), against the exact \(-0.472\), in units of \(t\). A numerical minimization over all two-electron determinants, without the canted form assumed here, agrees with these formulas at the three fields tested.

A two-electron eigenstate of \(S_z\) has \(M=-1,0\) or \(1\). A state with \(-\langle S_z\rangle=0.456\) must therefore mix different \(M\). The determinant does so because opposed site spins reduce double occupation, and tilting these spins toward the favoured direction costs little energy at first. The exact singlet avoids double occupation through correlation and has no fixed site spins to tilt.

Weak repulsion gives a second case. If \(U<2t\), the minimum at \(b=0\) is at \(c=1\), the ordinary closed-shell determinant. Since \(R=2t\) there, the slope of \(E(c)\) at this end is \(-(4t^2-b^2)/(4t)+U/2\). It stays negative until \(b^2=2t(2t-U)\), so the polarization is zero up to this field. It then rises smoothly to 1 at \(b=J\). The onset lies below \(J\), because \(J^2=4t^2-UJ\) and \(J<2t\). Thus a determinant that is a pure singlet at zero field can still acquire a false gradual polarization in a stronger field.

## The general statement

Consider a molecule with fixed nuclei in a uniform field \(B\) along the unit vector \(\mathbf n\). Neglect spin–orbit, spin–spin and hyperfine coupling. Then:

1. Energy eigenstates can be chosen with definite \(S\) and \(M\), the projection of spin on \(\mathbf n\).
2. The spin Zeeman term adds \(g\mu_BBM\) to the energy and does not change the eigenvector.
3. A singlet has zero spin polarization at every field. The ground-state polarization can change only where levels cross.

The orbital motion does respond to the field. The phrase "states only shift" is therefore true of the spin term, not of the whole effect of the field.

### Proof

In atomic units the electron has charge \(-1\), so \(\mathbf p\) becomes \(\mathbf p+\mathbf A\), with \(\mathbf A=\tfrac12\mathbf B\times\mathbf r\). This \(\mathbf A\) has zero divergence, hence
\[
\tfrac12(\mathbf p+\mathbf A)^2=\tfrac12p^2+\mathbf A\cdot\mathbf p+\tfrac12A^2
=\tfrac12p^2+\tfrac12\mathbf B\cdot(\mathbf r\times\mathbf p)+\tfrac18B^2r_\perp^2 .
\]
Here \(r_\perp\) is the distance from the axis along \(\mathbf n\) through the origin. Summing over electrons and adding the Coulomb energy in \(H_0\),
\[
H=H_{\rm orb}+g\mu_BB\,S_n,\qquad
H_{\rm orb}=H_0+\frac B2L_n+\frac{B^2}{8}\sum_i r_{\perp i}^2 .
\]
No spin operator occurs in \(H_{\rm orb}\), so it commutes with every component of the total spin \(\mathbf S\), and therefore with \(S^2\). Since also \([S^2,S_n]=0\),
\[
[H,S^2]=0,\qquad [H,S_n]=0 .
\]
Choose common eigenstates of \(H_{\rm orb}\), \(S^2\) and \(S_n\). Acting with \(H\) gives
\[
H|\Psi\rangle=\left(E_{\rm orb}(B)+g\mu_BBM\right)|\Psi\rangle,\qquad
\langle\Psi|S_n|\Psi\rangle=M .
\]
This proves the first two statements. For \(S=0\),
\[
0=\langle\Psi|S^2|\Psi\rangle=\sum_{k=x,y,z}\|S_k\Psi\|^2 ,
\]
so \(S_k|\Psi\rangle=0\) for every component. The singlet is unchanged by any spin rotation. Its local spin density is a vector that must also be unchanged by every such rotation, so it vanishes at each point: there is no hidden pattern of opposed local spins either.

Let \(\varepsilon_S(B)\) be the lowest eigenvalue of \(H_{\rm orb}\) with spin \(S\). The favoured component has \(M=-S\), so the ground-state energy is
\[
E_0(B)=\min_S\left[\varepsilon_S(B)-g\mu_BBS\right].
\]
While one value of \(S\) gives the minimum, the polarization is constant. A singlet ground state gives way to spin \(S\) when \(g\mu_BBS=\varepsilon_S(B)-\varepsilon_0(B)\). At the crossing point itself the levels are degenerate and any superposition is allowed. \(\square\)

### Where the conditions matter

If the field varies in strength but not in direction, \(S_n\) is still conserved and the polarization still changes only by jumps, although \(S\) need no longer be definite. A field that also varies in direction can remove the jump. Add to the two-site model a small transverse field of opposite sign on the two sites, \(d(S_{1x}-S_{2x})\). This operator turns \(|C\rangle\) into \((|\!\downarrow\downarrow\rangle-|\!\uparrow\uparrow\rangle)/\sqrt2\) and annihilates \(|I\rangle\), whose doubly occupied sites have no spin. Write the lowest singlet as \(\cos\eta|C\rangle+\sin\eta|I\rangle\). The first row of its matrix equation, \(-2t\sin\eta=-J\cos\eta\), gives \(\tan\eta=J/(2t)\). The coupling to the \(M=-1\) triplet is \(d\cos\eta/\sqrt2\), and two degenerate levels are split by twice their coupling:
\[
\text{gap}=\sqrt2\,d\cos\eta .
\]
For \(d=0.010t\) this is \(0.01376t\), in agreement with diagonalization. The crossing has become avoided, and the polarization changes smoothly across it. Other interactions that couple the two spin states can act in the same way.

Temperature also smooths the average. With a triplet at \(\Delta\) above a singlet and \(x=b/(k_BT)\), Boltzmann weights give
\[
-\langle S_z\rangle_T=\frac{2\sinh x}{e^{\Delta/(k_BT)}+1+2\cosh x}.
\]
This describes changing populations of unpolarized and polarized states, not a gradually polarized singlet.

## Methylene near 3400 T

Methylene, CH\(_2\), shows a crossing of a different kind. Its ground state is a triplet, and the closed-shell singlet is excited. The singlet meets the rising \(M=+1\) component, while \(M=-1\) moves further down. The ground state does not switch.

Frozen-core CCSD(T), with the cc-pVTZ basis on carbon and cc-pVDZ on hydrogen, was applied at round geometries near the two minima: 1.11 Å and 102° for the singlet, 1.08 Å and 134° for the triplet. The energy difference is
\[
-39.051705-(-39.068696)=0.016991\ \text{hartree}=0.462\ \text{eV}.
\]
At 3400 T, \(g\mu_BB=0.3941\) eV. With the spin term alone, the two minima are level at
\[
B=3400\ \text{T}\times\frac{0.4623}{0.3941}\approx3990\ \text{T}.
\]
A value of 3400 T corresponds to a splitting of 0.394 eV, close to the rough measured size of 0.39 eV. The calculation leaves out zero-point energy and has errors from its finite basis and approximate correlation treatment; their separate effects were not determined.

This field compares minima at different nuclear positions. At fixed nuclei the result can be very different. A calculation with six electrons in six active orbitals, in cc-pVDZ with state-averaged orbitals, gives vertical gaps of 0.37 eV at the singlet geometry and 1.36 eV at the triplet geometry. Both gaps are too large, mainly because one set of orbitals is averaged over three states, the third being an excited singlet. With orbitals optimized for each state separately, the same active space gives 0.14 and 1.19 eV, close to the 0.10 and 1.12 eV from frozen-core CCSD(T) in cc-pVDZ. The CCSD(T) gaps put the spin-only crossings near 800 T and 9700 T.

### What the orbital terms do

At zero field the singlet wavefunction can be chosen real and is nondegenerate. The operator \(L_n\) is imaginary and Hermitian, so its expectation value vanishes. The leading energy shift is then
\[
\Delta E=\frac{B^2}{8}\Big\langle\sum_i r_{\perp i}^2\Big\rangle-\frac{B^2}{4}\sum_{k\ne0}\frac{|\langle k|L_n|0\rangle|^2}{E_k-E_0}.
\]
The first term raises the energy and the second lowers it. With \(x\) perpendicular to the molecular plane, \(y\) along H–H and \(z\) along the symmetry axis, the active-space shifts at 3400 T are:

| Field axis | Singlet (meV) | Triplet (meV) | Minima level at (T) |
|---|---:|---:|---:|
| \(x\) | 13.7 | 9.2 | 4040 |
| \(y\) | −36.8 | 8.9 | 3560 |
| \(z\) | 0.5 | 8.5 | 3900 |

The last column solves \(0.4623\ \text{eV}+\Delta E_S(B)-\Delta E_T(B)=g\mu_BB\). Along \(y\), the singlet falls relative to the triplet, which lowers the required field. In this active-space model the drop is about 430 T from the spin-only value; its size depends on how the orbital response is treated. The lowest excited singlet, 1.78 eV higher, supplies 99% of the paramagnetic sum in this active space. In a simple orbital picture, \(L_y\) rotates the in-plane lone pair into the empty out-of-plane p orbital.

The second-order formula gives \(-0.7219\) meV at 470 T, against \(-0.7215\) meV from diagonalization. Scaling the former by \((3400/470.1)^2\) gives \(-37.8\) meV, while diagonalization gives \(-36.8\) meV; higher orders are already visible. These shifts are estimates, and the sign of the small singlet shift along \(z\) is not established: only six orbitals can respond to the field, they are optimized without it, the 1s core is frozen, the gauge origin is fixed at carbon, and the geometries are not relaxed in the field.

The singlet does change in space. At 3400 T along \(y\), its squared overlap with the zero-field singlet is 0.975 in this active space, yet its spin remains zero.

A separate test at the triplet geometry uses an oblique 3400 T field and diagonalizes all 924 active-space states together. Their energies agree with the separately shifted spin sectors to about \(10^{-13}\) hartree. The three lowest levels lie at 0, 0.394 and 0.788 eV, with \(M=-1,0,1\). The first singlet lies at 1.685 eV, or 1.291 eV above the \(M=0\) triplet. Without the field that gap was 1.361 eV. Neither state feels the spin Zeeman term, so the change of 0.070 eV is entirely orbital. The full values are in the numerical output.

## Values computed for the example and the checks

```
Hubbard model: t = 1.0, U = 8.0, J = 0.472136 (units of t)
b/J, exact -<Sz>, determinant -<Sz>, exact E/t, determinant E/t
  0.25  0.0000  0.2230  -0.472136  -0.263110
  0.50  0.0000  0.4561  -0.472136  -0.303032
  0.75  0.0000  0.7105  -0.472136  -0.371609
Exact -<Sz> at b/J = 0.99: 0.0000
Exact -<Sz> at b/J = 1.01: 1.0000
Staggered transverse field d = 0.010 t opens gap 0.013763 t
First-order gap prediction: 0.013764 t
CH2 singlet: r = 1.11 angstrom, angle = 102 deg, E[CCSD(T)] = -39.051705 hartree
CH2 triplet: r = 1.08 angstrom, angle = 134 deg, E[CCSD(T)] = -39.068696 hartree
Electron g factor (magnitude): 2.002319
Singlet-triplet gap between minima: 0.4623 eV
Spin-only crossing field: 3989 T
g mu_B B at 3400 T: 0.3941 eV
CAS gap E_S-E_T at singlet geometry: 0.3715 eV; spin-only crossing 3205 T, M = +1
CAS gap E_S-E_T at triplet geometry: 1.3611 eV; spin-only crossing 11743 T, M = +1
Many-electron states compared: 924
Largest full-versus-shifted level error: 1.3e-13 hartree
Triplet geometry, oblique 3400 T field: relative E (eV), S, M
  0.0000  1.000  -1.000
  0.3941  1.000  0.000
  0.7881  1.000  1.000
  1.6850  0.000  0.000
  2.4467  0.000  0.000
Second-order test field: 470.1 T
Singlet shift, direct: -0.72148 meV
Singlet shift, second order: -0.72186 meV
First excited singlet: 1.7842 eV
Its share of the paramagnetic sum: 99.4 percent
Singlet squared overlap, 0 T with 3400 T along y: 0.974911
Field axis, singlet shift, triplet shift (meV at 3400 T), crossing (T)
  x  13.66  9.18  4044
  y  -36.79  8.87  3558
  z  0.45  8.49  3898
```
